# Voltage exponent of the Prokopowicz–Vaskas law for hopping oxygen vacancies

## Statement

The Prokopowicz–Vaskas law compares the lifetimes $t_1$ and $t_2$ of one dielectric at voltages $V_1,V_2$ and absolute temperatures $T_1,T_2$:

$$\frac{t_1}{t_2}=\left(\frac{V_2}{V_1}\right)^{n}\exp\!\left[\frac{A}{k}\left(\frac{1}{T_1}-\frac{1}{T_2}\right)\right]. \tag{1}$$

Here $k$ is the Boltzmann constant, $n$ the voltage exponent and $A$ the apparent activation energy. Let failure occur when oxygen vacancies, hopping over a barrier $E_a$, have carried a critical charge through the film. Under the premises below, the lifetime is

$$t=K\,\frac{\exp(E_a/kT)}{\sinh x},\qquad x=\frac{z e a E}{2kT}, \tag{2}$$

with $K$ independent of voltage and temperature. The parameters of (1) that match (2) to first order at an operating point are

$$\boxed{\,n=x\coth x\,},\qquad \boxed{\,A=E_a-n\,kT\,}. \tag{3}$$

The exponent tends to 1 as $x\to0$ and increases strictly with $E/T$. For every $x>0$ it satisfies

$$\max(1,x)<n<1+x. \tag{4}$$

## Premises and conventions

1. The film has fixed thickness $d$ and carries a uniform field $E=V/d$, with $V>0$. The positive direction is that of the field.
2. Each mobile vacancy has charge $+ze$, where $e>0$ is the elementary charge and $z>0$. Vacancies hop independently between equivalent sites a distance $a$ apart along the field, and the target site is free.
3. Without field, the saddle between two neighbouring sites lies $E_a$ above them. It is midway between them and stays there when the field is applied. The field adds the potential energy $-zeEs$ at position $s$.
4. A hop over a barrier $B>0$ has the rate $\nu\exp(-B/kT)$, with attempt frequency $\nu$.
5. The concentration $c$ of mobile vacancies, per volume, is uniform and constant in time until failure.
6. Failure occurs when the charge transported per area reaches $Q_c$.
7. The quantities $E_a$, $a$, $z$, $\nu$, $c$ and $Q_c$ do not depend on $V$ or $T$.

Premise 4 requires the forward barrier to remain positive, which means $zeaE/2<E_a$.

## Proof

### Step 1: hopping rates

Put the starting site at $s=0$. The saddle for a forward hop is at $s=a/2$, where the field changes the energy by $-zeaE/2$. The saddle for a backward hop is at $s=-a/2$, where the change is $+zeaE/2$. The starting site itself is unshifted. With

$$w=\frac{zeaE}{2},$$

the two barriers are therefore $E_a-w$ and $E_a+w$, and the rates are

$$\Gamma_\pm=\nu\exp\!\left(-\frac{E_a\mp w}{kT}\right).$$

Their ratio is $\exp(2w/kT)=\exp(zeaE/kT)$. This is the Boltzmann factor for the energy difference $zeaE$ between neighbouring sites, so the rates obey detailed balance.

### Step 2: vacancy flux

Divide the sites into planes perpendicular to the field with spacing $a$. Each plane holds $ca$ vacancies per area. Through the midplane between two neighbouring planes, $ca\,\Gamma_+$ vacancies per area and time move forward and $ca\,\Gamma_-$ move backward. The net flux is

$$J=ca(\Gamma_+-\Gamma_-)
=ca\nu\exp\!\left(-\frac{E_a}{kT}\right)\left[\exp(x)-\exp(-x)\right],$$

where $x=w/kT$. Since the bracket equals $2\sinh x$,

$$J=2ca\nu\exp\!\left(-\frac{E_a}{kT}\right)\sinh x. \tag{5}$$

### Step 3: lifetime

By premises 5 and 7 the flux is constant during a test at fixed $V$ and $T$. The charge transported per area in time $t$ is therefore $zeJt$. Setting it equal to $Q_c$ gives

$$t=\frac{Q_c}{zeJ}
=\frac{Q_c}{2zeca\nu}\,\frac{\exp(E_a/kT)}{\sinh x}.$$

This is (2), with $K=Q_c/(2zeca\nu)$. The constant $K$ cancels from a ratio of lifetimes of the same film:

$$\frac{t_1}{t_2}=\frac{\sinh x_2}{\sinh x_1}
\exp\!\left[\frac{E_a}{k}\left(\frac{1}{T_1}-\frac{1}{T_2}\right)\right]. \tag{6}$$

### Step 4: what matching means

Write $\beta=1/kT$. For constant $n$ and $A$, law (1) is equivalent to

$$\ln t=C-n\ln V+A\beta,$$

where $C$ is constant and $t$ and $V$ are measured in fixed units. The right-hand side is a plane over the variables $\ln V$ and $\beta$. It matches a differentiable lifetime function to first order if it has the same value and the same two partial derivatives at the operating point. Hence

$$n=-\left(\frac{\partial\ln t}{\partial\ln V}\right)_{T},\qquad
A=\left(\frac{\partial\ln t}{\partial\beta}\right)_{V}. \tag{7}$$

### Step 5: the two parameters

From (2), with $x=\beta w$,

$$\ln t=\ln K+\beta E_a-\ln\sinh(\beta w).$$

At fixed temperature and thickness, $x$ is proportional to $V$, so $d\ln V=dx/x$. The terms $\ln K$ and $\beta E_a$ do not contribute to the voltage derivative, and

$$n=x\frac{d}{dx}\ln\sinh x=x\frac{\cosh x}{\sinh x}=x\coth x.$$

At fixed voltage, $w$ is constant. Differentiation with respect to $\beta$ gives

$$A=E_a-w\coth(\beta w)=E_a-kT\,x\coth x=E_a-n\,kT.$$

Both parts of (3) are proved. The term $-nkT$ arises because $x$ contains the temperature: heating lowers $x$ at fixed voltage and so weakens the field bias of the hops.

### Step 6: limits, growth and bounds

For small $x$, the series $x\cosh x=x+x^3/2+O(x^5)$ and $\sinh x=x+x^3/6+O(x^5)$ give

$$n=1+\frac{x^2}{3}+O(x^4). \tag{8}$$

Thus $n\to1$ as $x\to0$. The derivative for $x>0$ is

$$\frac{dn}{dx}=\coth x-\frac{x}{\sinh^2x}
=\frac{\sinh 2x-2x}{2\sinh^2x}. \tag{9}$$

The function $\sinh y-y$ vanishes at $y=0$ and has the derivative $\cosh y-1>0$ for $y>0$. The numerator in (9) is therefore positive, and $n$ increases strictly from its limit 1. Because $x$ is proportional to $E/T$, the exponent rises with field at fixed temperature and falls with temperature at fixed field.

For the bounds, write the hyperbolic cotangent with exponentials:

$$n=x\,\frac{\exp(2x)+1}{\exp(2x)-1}=x+\frac{2x}{\exp(2x)-1}. \tag{10}$$

For $x>0$, $\exp(2x)-1>2x$, so the last term lies between 0 and 1. This gives $x<n<1+x$. Together with $n>1$, it proves (4). The last term of (10) tends to zero as $x\to\infty$, so $n-x\to0$ in that mathematical limit. $\blacksquare$

## Consequences

**Finite voltage steps.** At one temperature, let $V_u<V_t$ be a use voltage and a test voltage. Integrating the first relation in (7) gives

$$\ln\frac{t(V_u)}{t(V_t)}=\int_{V_u}^{V_t} n\,d\ln V
=\ln\frac{\sinh x_t}{\sinh x_u}.$$

The exponent that reproduces this ratio in (1) is the mean of $n$ over $\ln V$:

$$\bar n=\frac{\ln(\sinh x_t/\sinh x_u)}{\ln(V_t/V_u)}. \tag{11}$$

Since $n$ increases with $V$, $n(V_u)<\bar n<n(V_t)$. Extrapolating down from the test voltage with the local exponent found there thus overestimates the model's lifetime at $V_u$. For $V_t=2V_u$, the identity $\sinh2x_u=2\sinh x_u\cosh x_u$ reduces the lifetime ratio to $2\cosh x_u$.

**Reading an exponent backwards.** By (4) and (9), $n$ runs through each value above 1 once as $x$ goes from zero to infinity. A local exponent $n>1$ therefore fixes $x$, and with it the product

$$za=\frac{2kT\,x}{eE}.$$

If this product is known instead, the same relation gives the field at which a chosen exponent is reached.

**Barrier from temperature data.** The slope of $\ln t$ against $1/kT$ at fixed voltage is $A$, so the hopping barrier is recovered as $E_a=A+nkT$.

## Numerical illustration: a (Ba,Sr)TiO₃ film at 500 kV/cm

Consider a (Ba,Sr)TiO₃ film of thickness $d=$ 100 nm, tested at 500 kV/cm and 400 K. The test voltage is $V_t=Ed=$ 5.00 V. The model parameters are assumed: charge number $z=$ 2, hop distance $a=$ 0.28 nm and barrier $E_a=$ 1.0 eV. The numbers that follow are results of this model.

**Operating point.** The field shifts the barriers by

$$w=\frac{zeaE}{2},$$

which is 14.0 meV, while $kT$ is 34.5 meV. The forward barrier remains positive, as premise 4 requires. Equations (2) and (3) then give

- $x=w/kT=$ 0.406,
- $n=x\coth x=$ 1.054,
- $A=E_a-nkT=$ 0.9637 eV.

The vacancy model thus predicts an exponent within one tenth of its low-field limit.

**Halving the voltage at the test temperature.** At 2.50 V and 400 K, $x_u=x/2$. The lifetime grows by the factor $2\cosh x_u=$ 2.041, which corresponds to a mean exponent $\bar n=$ 1.030. The local exponent at the test voltage would give the larger factor $2^n=$ 2.077.

**Halving the voltage and cooling.** Now let the use condition be 2.50 V and 350 K. The argument of the hyperbolic sine is

$$x_u=\frac{w/2}{kT_u},$$

or 0.232. The lifetime ratio $t_u/t_t$ follows from (6). It can be compared with two extrapolations by law (1), both using the local $n$ at the test point:

| Calculation | $t_u/t_t$ | Relative to (6) |
|---|---:|---:|
| Hopping model, equation (6) | 112.4 | 1 |
| Law (1) with $A=E_a-nkT$ | 112.7 | 1.002 |
| Law (1) with $A$ replaced by $E_a$ | 131.0 | 1.165 |

For this step, the apparent energy from (3) brings law (1) within one percent of the hopping model. Inserting the barrier itself overestimates the lifetime by more than one tenth.

**Field for a larger exponent.** Setting $x\coth x=2$ gives $x=$ 1.915. At 400 K and with the same assumed $z$ and $a$, the corresponding field is

$$E=\frac{2kTx}{zea},$$

which is 2.36 MV/cm. This is more than four times the test field. Under the stated premises, an exponent of 2 at 500 kV/cm and 400 K would require the product $za$ to be larger than assumed by that same factor, 4.71.